**Yield of single-ion sites in counted implantation**

Pulses carry a Poisson number of ions with mean m, each ion is detected with probability q, and the beam stops after the first pulse with a signal. Without dark counts, the site then holds exactly one ion with probability qm/(exp(m) − 1). The program asserts this formula against a pulse-by-pulse propagation of the ion-number distribution for five pairs of m and q, and against a Monte Carlo simulation at m = 0.7, q = 0.6. It also asserts that the response to several ions in one pulse leaves this probability unchanged, and it tests the formulas for dark counts, beam fluctuations, shutter leakage, a late stop and incomplete activation. For m = 0.10 and q = 0.98 the output gives a yield of 0.932, with 10.7 pulses per site on average. At the same q, the yield falls to 0.95 at m ≈ 0.0619. Among the neglected effects, a stop one pulse late costs 8.9 percentage points and an activated fraction of 0.95 costs 4.0, while dark counts at 10⁻⁵ per pulse cost about 0.01.

## Numerical verification

```python
# Result under test: pulses carry a Poisson number of ions (mean m), each ion is
# detected with probability q, there are no dark counts, and the beam stops after
# the first pulse with a signal. Exactly one ion is then implanted with probability
#     P(N=1) = q m / (exp(m) - 1).
# N: all ions implanted at the site, detected or missed.
# d: dark-count probability per pulse; b: mean leaked ions per closed-shutter gap;
# v: relative spread of the pulse mean; r: reflected fraction; a: activated fraction.
import numpy as np
from scipy import constants, integrate, optimize, stats

SIZE = 120
ions = np.arange(SIZE)


def single_yield(m, q):
    return q * m / np.expm1(m)


def generating_function(s, m, q):
    u, w = np.exp(m * (s - 1)), np.exp(m * ((1 - q) * s - 1))
    return (u - w) / (1 - w)


def generating_slope(s, m, q):
    u, w = np.exp(m * (s - 1)), np.exp(m * ((1 - q) * s - 1))
    return m * (u * (1 - w) - (1 - q) * w * (1 - u)) / (1 - w) ** 2


def dark_yield(m, q, d):
    D, h = np.expm1(m) + d, (1 - q) * (1 - d)
    return m / D * (1 - h + h * d / D)


def fluctuating_yield(m, q, v):
    g = 1 + m * v**2
    return q * m / (g * (g ** (1 / v**2) - 1))


def propagate(pulse, silent, gap=None):
    """Distribution of N at the stop, followed pulse by pulse."""
    waiting, stopped = np.zeros(SIZE), np.zeros(SIZE)
    waiting[0] = 1.0
    while waiting.sum() > 1e-14:
        if gap is not None:
            waiting = np.convolve(waiting, gap)[:SIZE]
        stopped += np.convolve(waiting, pulse * (1 - silent))[:SIZE]
        waiting = np.convolve(waiting, pulse * silent)[:SIZE]
    return stopped


def poisson_law(m):
    return stats.poisson.pmf(ions, m)


def silent_law(q, d=0.0):
    return (1 - q) ** ions * (1 - d)


rng = np.random.default_rng(12345)
TRIALS = 400000


def simulate(m, q):
    """Monte Carlo: earlier ions, last-pulse ions, detected ions, pulses used."""
    earlier = np.zeros(TRIALS, dtype=int)
    last = np.zeros(TRIALS, dtype=int)
    seen = np.zeros(TRIALS, dtype=int)
    pulses = np.zeros(TRIALS, dtype=int)
    active = np.arange(TRIALS)
    while active.size:
        n = rng.poisson(m, active.size)
        hits = rng.binomial(n, q)
        pulses[active] += 1
        done = hits > 0
        last[active[done]] = n[done]
        seen[active[done]] = hits[done]
        earlier[active[~done]] += n[~done]
        active = active[~done]
    return earlier, last, seen, pulses


# Main law, mean and whole distribution against pulse-by-pulse propagation
worst = 0.0
for m, q in [(0.1, 0.98), (0.05, 0.5), (0.7, 0.6), (2.0, 0.3), (1.5, 1.0)]:
    law = propagate(poisson_law(m), silent_law(q))
    assert abs(law.sum() - 1) < 1e-9
    worst = max(worst, abs(law[1] - single_yield(m, q)))
    assert abs(law @ ions - m / -np.expm1(-q * m)) < 1e-8
    assert abs(generating_slope(1.0, m, q) - law @ ions) < 1e-8
    for s in (0.2, 0.6, 0.9):
        assert abs(law @ s**ions - generating_function(s, m, q)) < 1e-9
        slope = law[1:] @ (ions[1:] * s ** (ions[1:] - 1))
        assert abs(slope - generating_slope(s, m, q)) < 1e-8
assert worst < 1e-10

# The response to several ions at once changes P(N=2) but not P(N=1)
m, q = 0.7, 0.6
normal = propagate(poisson_law(m), silent_law(q))
altered_silence = silent_law(q)
altered_silence[2:] = 0.7
altered = propagate(poisson_law(m), altered_silence)
assert abs(altered[1] - normal[1]) < 1e-10
assert abs(altered[2] - normal[2]) > 0.01

# A pulse law that is not Poisson: q p1 / (1 - p0)
odd_law = np.zeros(SIZE)
odd_law[:4] = [0.5, 0.2, 0.1, 0.2]
odd_result = propagate(odd_law, silent_law(q))
assert abs(odd_result[1] - q * 0.2 / 0.5) < 1e-10

# Monte Carlo at large m and poor q: factors, independence, number of pulses
earlier, last, seen, pulses = simulate(m, q)
noise = 2.5 / np.sqrt(TRIALS)  # at least five standard errors
all_empty = np.expm1(-q * m) / np.expm1(-m)
last_single = q * m * np.exp(-m) / -np.expm1(-q * m)
assert abs(np.mean(earlier + last == 1) - single_yield(m, q)) < noise
assert abs(np.mean(earlier == 0) - all_empty) < noise
assert abs(np.mean(last == 1) - last_single) < noise
assert last_single - single_yield(m, q) > 0.1
mean_pulses = 1 / -np.expm1(-q * m)
assert abs(pulses.mean() - mean_pulses) < 5 * mean_pulses / np.sqrt(TRIALS)
late = earlier + last + rng.poisson(m, TRIALS)
assert abs(np.mean(late == 1) - single_yield(m, q) * np.exp(-m)) < noise

# Dark counts, including the chance of an empty site
for m, q, d in [(0.1, 0.98, 0.03), (0.5, 0.6, 0.2), (0.02, 0.9, 0.01)]:
    law = propagate(poisson_law(m), silent_law(q, d))
    assert abs(law[1] - dark_yield(m, q, d)) < 1e-10
    assert abs(law[0] - d / (np.expm1(m) + d)) < 1e-10

# Example: rough typical values for counted phosphorus implantation in silicon
m, q = 0.1, 0.98
pulse_s, period_s = 10e-6, 1e-3
d, v, r, a, leak = 1e-5, 0.3, 0.01, 0.95, 1e-5
b = m * leak * (period_s - pulse_s) / pulse_s
base = single_yield(m, q)
law = propagate(poisson_law(m), silent_law(q))
mean_pulses = 1 / -np.expm1(-q * m)
mean_ions = m * mean_pulses
several = 1 - m / np.expm1(m)
missed = (1 - q) * m / np.expm1(m)
series = q * (1 - m / 2 + m**2 / 12)
assert abs(series - base) < 2e-7

# Failure causes, counted by the first non-empty pulse
first = rng.poisson(m, 4000000)
first = first[first > 0]
found = rng.binomial(first, q)
spread = 2.5 / np.sqrt(first.size)
assert abs(np.mean(first > 1) - several) < spread
assert abs(np.mean((first == 1) & (found == 0)) - missed) < spread

# Pulse mean drawn from a gamma law, by quadrature
mixed = np.zeros(SIZE)
for n in range(16):
    mixed[n] = integrate.quad(
        lambda x: stats.gamma.pdf(x, 1 / v**2, scale=m * v**2)
        * stats.poisson.pmf(n, x), 0, 8 * m, epsabs=1e-13, limit=200)[0]
mixed_result = propagate(mixed, silent_law(q))
fluctuating = fluctuating_yield(m, q, v)
assert abs(mixed_result[1] - fluctuating) < 1e-8

# Leakage: the example, and a strong case
for leaked in (b, 0.05):
    result = propagate(poisson_law(m), silent_law(q), poisson_law(leaked))
    assert abs(result[1] - q * m / np.expm1(m + leaked)) < 1e-10
leaky = q * m / np.expm1(m + b)

# Activation: each implanted ion becomes an active donor with probability a
active_one = a * generating_slope(1 - a, m, q)
thinned = law[1:] @ (ions[1:] * a * (1 - a) ** (ions[1:] - 1))
assert abs(thinned - active_one) < 1e-10

# Reflection bound, in the case where every reflected ion is also a missed one
earlier, last, seen, pulses = simulate(m, q)
total = earlier + last
reflected = rng.binomial(total - seen, r / (1 - q))
shift = np.mean(total - reflected == 1) - np.mean(total == 1)
bound = r * mean_ions
assert 0.005 < shift < bound + 8e-4  # 8e-4: five standard errors

# Best pulse mean with dark counts, and largest mean for a target yield
best = optimize.minimize_scalar(lambda x: -dark_yield(x, q, d),
                                bounds=(1e-4, 0.1), method="bounded",
                                options={"xatol": 1e-9})
best_estimate = np.sqrt(2 * d * (2 * q - 1) / q)
assert abs(best.x / best_estimate - 1) < 0.02
target = 0.95
m_target = optimize.brentq(lambda x: single_yield(x, q) - target, 1e-6, 1)
check = propagate(poisson_law(m_target), silent_law(q))
assert abs(check[1] - target) < 1e-9

print("INPUTS (rough typical values)")
print(f"mean ions per pulse m = {m:.2f}; detection efficiency q = {q:.2f}")
print(f"pulse length = {pulse_s*1e6:.0f} us; pulse period = {period_s*1e3:.0f} ms")
print("RESULTS")
print(f"P(exactly one ion) = {base:.5f}")
print(f"same, pulse-by-pulse sum = {law[1]:.5f}")
print(f"same, Monte Carlo = {np.mean(total == 1):.4f} ({TRIALS} sites)")
print(f"small-m series to second order = {series:.5f}")
print(f"failure, several ions in first non-empty pulse = {several:.5f}")
print(f"failure, single ion missed in that pulse = {missed:.5f}")
print(f"P(N=2) = {law[2]:.5f}; P(N>=3) = {law[3:].sum():.5f}")
print(f"P(last pulse holds one ion) = "
      f"{q*m*np.exp(-m)*mean_pulses:.5f}")
print(f"P(all earlier pulses empty) = {np.expm1(-q*m)/np.expm1(-m):.5f}")
print(f"mean ions per site = {mean_ions:.4f}")
print(f"mean pulses per site = {mean_pulses:.3f}")
print(f"mean time per site = {mean_pulses*period_s*1e3:.2f} ms")
print(f"beam current in pulse = {constants.e*m/pulse_s*1e15:.3f} fA (charge +1)")
print("YIELD AGAINST PULSE MEAN (q as above)")
for x in (0.01, 0.03, 0.1, 0.3, 1.0):
    print(f"m = {x:.2f}: P(N=1) = {single_yield(x, q):.4f}, "
          f"mean pulses = {1/-np.expm1(-q*x):.2f}")
print(f"largest m for yield {target:.2f} = {m_target:.4f}")
print(f"mean pulses there = {1/-np.expm1(-q*m_target):.2f}")
print("NEGLECTED EFFECTS (change of P(N=1), percentage points)")
print(f"dark counts, d = {d:.0e} per pulse: {100*(dark_yield(m,q,d)-base):+.4f}")
print(f"pulse-mean spread v = {v:.2f}: {100*(fluctuating-base):+.3f}")
print(f"shutter leak fraction = {leak:.0e}; b = {b:.2e} ions per gap")
print(f"shutter leakage up to the stop: {100*(leaky-base):+.3f}")
print(f"stop one pulse late: {100*base*np.expm1(-m):+.2f}")
print(f"reflected fraction r = {r:.2f}: at most {100*bound:.2f} either way")
print(f"reflection, simulated missed-ion case: {100*shift:+.2f}")
print(f"activated fraction a = {a:.2f}: P(one active donor) = {active_one:.5f}")
print(f"activation, change from P(N=1): {100*(active_one-base):+.2f}")
print("DARK COUNTS AT SMALL PULSE MEAN (d as above)")
print(f"best m = {best.x:.5f}; estimate = {best_estimate:.5f}")
print(f"yield at best m = {-best.fun:.5f}")
print(f"yield at m = 1e-5: {dark_yield(1e-5, q, d):.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values)
mean ions per pulse m = 0.10; detection efficiency q = 0.98
pulse length = 10 us; pulse period = 1 ms
RESULTS
P(exactly one ion) = 0.93182
same, pulse-by-pulse sum = 0.93182
same, Monte Carlo = 0.9320 (400000 sites)
small-m series to second order = 0.93182
failure, several ions in first non-empty pulse = 0.04917
failure, single ion missed in that pulse = 0.01902
P(N=2) = 0.06524; P(N>=3) = 0.00294
P(last pulse holds one ion) = 0.94990
P(all earlier pulses empty) = 0.98096
mean ions per site = 1.0712
mean pulses per site = 10.712
mean time per site = 10.71 ms
beam current in pulse = 1.602 fA (charge +1)
YIELD AGAINST PULSE MEAN (q as above)
m = 0.01: P(N=1) = 0.9751, mean pulses = 102.54
m = 0.03: P(N=1) = 0.9654, mean pulses = 34.52
m = 0.10: P(N=1) = 0.9318, mean pulses = 10.71
m = 0.30: P(N=1) = 0.8403, mean pulses = 3.93
m = 1.00: P(N=1) = 0.5703, mean pulses = 1.60
largest m for yield 0.95 = 0.0619
mean pulses there = 17.00
NEGLECTED EFFECTS (change of P(N=1), percentage points)
dark counts, d = 1e-05 per pulse: -0.0087
pulse-mean spread v = 0.30: -0.395
shutter leak fraction = 1e-05; b = 9.90e-05 ions per gap
shutter leakage up to the stop: -0.097
stop one pulse late: -8.87
reflected fraction r = 0.01: at most 1.07 either way
reflection, simulated missed-ion case: +1.01
activated fraction a = 0.95: P(one active donor) = 0.89144
activation, change from P(N=1): -4.04
DARK COUNTS AT SMALL PULSE MEAN (d as above)
best m = 0.00442; estimate = 0.00443
yield at best m = 0.97568
yield at m = 1e-5: 0.4950
ALL CHECKS PASSED
```
